# Mulliken and Löwdin Populations, and How a Diffuse Function Shifts Them

## Problem

A closed-shell Hartree-Fock calculation gives a density matrix $P$ in a basis of atom-centred functions with overlap matrix $S$. Mulliken and Löwdin populations are two ways of dividing the electrons among the atoms using these matrices.

The basis functions $\chi_m$ are real, normalized and linearly independent, but not orthogonal:

$$S_{mn}=\int \chi_m\chi_n\,d^3r,\qquad S_{mm}=1 .$$

The occupied orbitals are $\psi_i=\sum_m\chi_m C_{mi}$, each holding two electrons, and $P=2CC^T$, where $C$ contains the occupied columns only. The populations of function $m$ are defined as

$$q_m^{\rm M}=(PS)_{mm},\qquad q_m^{\rm L}=(S^{1/2}PS^{1/2})_{mm}.$$

The population of an atom is the sum over the functions centred on it.

(a) Show that each set of populations sums to the number of electrons $N$.

(b) Two electrons occupy one bonding orbital $\psi=c_a\chi_a+c_b\chi_b$, with one function on each of two unlike centres and overlap $s$. Find both sets of populations in closed form, and relate their differences between the centres. Evaluate them for $s=0.4$ and $c_a:c_b=2:1$.

(c) Can the population of a single function be negative, or exceed two?

(d) A third function $\chi_d$ is added on centre $b$, and the orbital of part (b) is left as it was. What happens to each set of populations? Use the overlaps $S_{ad}=0.3$ and $S_{bd}=0.6$.

(e) Water is treated by restricted Hartree-Fock theory in the minimal STO-3G basis. A diffuse $s$ function is then added, first to oxygen only and then to each hydrogen only, and the orbitals are reoptimized. How do the populations change, and how much of the change can be a real movement of charge?

## Solution

### (a) The sum of the populations

The electron density of the determinant is

$$\rho(\mathbf r)=2\sum_i\psi_i^2=\sum_{mn}P_{mn}\chi_m\chi_n .$$

Its integral over all space is

$$\int\rho\,d^3r=\sum_{mn}P_{mn}S_{nm}=\operatorname{tr}(PS).$$

To see that this equals $N$, use the orthonormality of the occupied orbitals, which in this basis reads $C^TSC=1$. A trace is unchanged when its factors are permuted cyclically, so

$$\operatorname{tr}(PS)=2\operatorname{tr}(CC^TS)=2\operatorname{tr}(C^TSC)=2n_{\rm occ}=N .$$

This is the sum of the Mulliken populations.

For the Löwdin populations, $S^{1/2}$ must first be defined. Linear independence makes every eigenvalue of the symmetric matrix $S$ positive. Writing $S=U\Lambda U^T$, with $U$ orthogonal and $\Lambda$ diagonal, we take $S^{1/2}=U\Lambda^{1/2}U^T$ with positive roots. Then $S^{1/2}S^{1/2}=S$, and

$$\sum_m q_m^{\rm L}=\operatorname{tr}(S^{1/2}PS^{1/2})=\operatorname{tr}(PS^{1/2}S^{1/2})=\operatorname{tr}(PS)=N .$$

The total is the same, but the division differs. Separating the diagonal term of the Mulliken expression gives

$$q_m^{\rm M}=P_{mm}+\sum_{n\ne m}P_{mn}S_{mn}.$$

A pair $m\ne n$ contributes $2P_{mn}S_{mn}$ to $N$, and each partner receives half of it, however unlike the two functions are. This equal split is a convention.

Löwdin's convention replaces the basis by the orthonormal functions

$$\tilde\chi_m=\sum_n\chi_n(S^{-1/2})_{nm}.$$

Inverting this relation gives $\chi_n=\sum_m\tilde\chi_m(S^{1/2})_{mn}$, so an occupied orbital becomes

$$\psi_i=\sum_m\tilde\chi_m B_{mi},\qquad B=S^{1/2}C .$$

No overlap terms remain to be divided, and the population is a sum of squares:

$$q_m^{\rm L}=2(BB^T)_{mm}=2\sum_iB_{mi}^2 .$$

The convention now lies in assigning $\tilde\chi_m$ to the atom of $\chi_m$, although $\tilde\chi_m$ generally contains functions from other atoms.

### (b) Two electrons in one orbital built from two functions

Normalization of $\psi$ requires

$$c_a^2+c_b^2+2sc_ac_b=1 .$$

The density matrix has elements $P_{aa}=2c_a^2$, $P_{bb}=2c_b^2$ and $P_{ab}=2c_ac_b$. Therefore

$$q_a^{\rm M}=2c_a^2+2sc_ac_b,\qquad q_b^{\rm M}=2c_b^2+2sc_ac_b .$$

Their sum is twice the left side of the normalization condition, which is two. Their difference is

$$q_a^{\rm M}-q_b^{\rm M}=2(c_a^2-c_b^2).$$

For the Löwdin populations, try a square root with the same symmetry as $S$:

$$S^{1/2}=\begin{pmatrix}u&v\\v&u\end{pmatrix},\qquad
(S^{1/2})^2=\begin{pmatrix}u^2+v^2&2uv\\2uv&u^2+v^2\end{pmatrix}.$$

This must equal $S$, so $u^2+v^2=1$ and $2uv=s$. Adding and subtracting these conditions gives $(u+v)^2=1+s$ and $(u-v)^2=1-s$. The eigenvalues of $S^{1/2}$ are $u+v$ and $u-v$, and both must be positive. Hence

$$u=\tfrac12\left(\sqrt{1+s}+\sqrt{1-s}\right),\qquad
v=\tfrac12\left(\sqrt{1+s}-\sqrt{1-s}\right).$$

The populations are

$$q_a^{\rm L}=2(uc_a+vc_b)^2,\qquad q_b^{\rm L}=2(vc_a+uc_b)^2 .$$

Expanding their sum gives

$$q_a^{\rm L}+q_b^{\rm L}=2\left[(u^2+v^2)(c_a^2+c_b^2)+4uv\,c_ac_b\right]
=2\left[c_a^2+c_b^2+2sc_ac_b\right]=2 .$$

In the difference the cross terms cancel:

$$q_a^{\rm L}-q_b^{\rm L}=2(u^2-v^2)(c_a^2-c_b^2).$$

Since $u^2-v^2=(u+v)(u-v)=\sqrt{1-s^2}$,

$$q_a^{\rm L}-q_b^{\rm L}=\sqrt{1-s^2}\,\left(q_a^{\rm M}-q_b^{\rm M}\right).$$

For two functions with nonzero overlap and unequal coefficient magnitudes, the Löwdin division is thus less uneven than the Mulliken division of the same orbital. The two agree when $s=0$, and also when $c_a^2=c_b^2$, where each centre receives one electron.

For the numerical case put $c_a=2c_b$. Normalization gives

$$c_b^2(4+1+4\times0.4)=6.6\,c_b^2=1 ,$$

so $c_b=0.3892$ and $c_a=0.7785$. The Mulliken populations are

$$q_a^{\rm M}=\frac{2(4+0.8)}{6.6}=1.4545,\qquad
q_b^{\rm M}=\frac{2(1+0.8)}{6.6}=0.5455 .$$

Their difference is 0.9091. The Löwdin difference is smaller by the factor $\sqrt{1-0.4^2}=0.9165$:

$$0.9165\times0.9091=0.8332 .$$

Two numbers with sum 2 and difference 0.8332 are

$$q_a^{\rm L}=1+\frac{0.8332}{2}=1.4166,\qquad
q_b^{\rm L}=1-\frac{0.8332}{2}=0.5834 .$$

The direct route, with $u=0.9789$ and $v=0.2043$, gives the same values within rounding.

### (c) The range of a single population

A Löwdin population is a sum of squares, so it cannot be negative. For the upper limit, note that

$$B^TB=C^TS^{1/2}S^{1/2}C=C^TSC=1 .$$

The columns of $B$ are therefore orthonormal, and $BB^T$ projects onto the space they span. Its diagonal element $(BB^T)_{mm}$ is the squared length of the projection of a unit vector, which is at most one. Hence $0\le q_m^{\rm L}\le2$.

A Mulliken population has no such limits, because the overlap term can be negative and larger in magnitude than $P_{mm}$. Take $s=0.4$ and $c_b=-0.2\,c_a$. Normalization gives $c_a^2(1+0.04-0.16)=0.88\,c_a^2=1$, and

$$q_a^{\rm M}=\frac{2(1-0.08)}{0.88}=2.0909,\qquad
q_b^{\rm M}=\frac{2(0.04-0.08)}{0.88}=-0.0909 .$$

The sum is still two, but neither value can be a count of electrons in a single spatial function. The Löwdin values for the same orbital are 1.9998 and 0.0002.

### (d) A new function, with the orbital unchanged

In the enlarged basis the old orbital has coefficient zero on $\chi_d$. The new density matrix $P'$ is the old one with a row and a column of zeros added, and the old block of the new overlap matrix $S'$ is unchanged. For an old function $m$,

$$(P'S')_{mm}=\sum_{n\ \rm old}P_{mn}S_{nm}+P'_{md}S'_{dm}=(PS)_{mm},$$

because $P'_{md}=0$. For the new function, $(P'S')_{dd}=\sum_nP'_{dn}S'_{nd}=0$. The Mulliken populations remain 1.4545 and 0.5455, with zero on $\chi_d$. This argument holds for any number of old and new functions.

The Löwdin populations behave differently, because the square root is taken of the whole matrix $S'$. The new function receives

$$q_d^{\rm L}=2\left[\sum_{n\ \rm old}(S'^{1/2})_{dn}c_n\right]^2 ,$$

which is generally positive. The total is still two, so the old functions together lose this amount. If $\chi_d$ is orthogonal to all the old functions, $S'$ and its square root are block diagonal, and nothing changes.

An estimate shows where the new population comes from. Write $S'=1+\Delta$, where $\Delta$ contains the overlaps between different functions. To first order in $\Delta$, $S'^{1/2}\approx1+\Delta/2$, as squaring confirms. To leading order in the overlaps,

$$q_d^{\rm L}\approx2\left[\tfrac12(S_{ad}c_a+S_{bd}c_b)\right]^2
=\tfrac12(0.3\times0.7785+0.6\times0.3892)^2\approx0.11 .$$

Diagonalizing the full $3\times3$ matrix gives 0.0948. The overlaps are not small, so agreement in size is all that the estimate can offer. The complete set is

$$q_a^{\rm L}=1.3839,\qquad q_b^{\rm L}=0.5213,\qquad q_d^{\rm L}=0.0948 .$$

Since $\chi_d$ is centred on $b$, that centre now has $0.5213+0.0948=0.6161$ electrons, compared with 0.5834 before. Centre $b$ has gained 0.0327 electrons, although the orbital, and with it the density at every point, is the same.

### (e) Water in a minimal basis and with a diffuse function

The chosen geometry has O–H distances of 0.96 angstrom and an angle of 104.5 degrees. STO-3G supplies seven functions: five on oxygen and one on each hydrogen. The ten electrons are divided as follows:

- Mulliken: 8.364 on oxygen and 0.818 on each hydrogen.
- Löwdin: 8.252 on oxygen and 0.874 on each hydrogen.

The sums are $8.364+2\times0.818=10.000$ and $8.252+2\times0.874=10.000$. The charge of an atom is its nuclear charge minus its population, so oxygen has charge $-0.364$ in the first scheme and $-0.252$ in the second. Both values describe one and the same wavefunction.

The added function is an $s$ Gaussian with exponent 0.05 in atomic units. The change in population can be followed in two steps. First the basis is enlarged with the wavefunction fixed, as in part (d). Then the orbitals are reoptimized. The old determinant is still available in the larger basis, so the minimum energy cannot rise. The computed energy falls by 0.38 eV with the function on oxygen, and by 0.17 eV with one on each hydrogen.

The oxygen populations are given below with four decimals, to resolve the shifts.

| Basis and orbitals | Mulliken | Löwdin |
|---|---:|---:|
| STO-3G | 8.3637 | 8.2518 |
| Diffuse on O, fixed | 8.3637 | 8.3116 |
| Diffuse on O, relaxed | 8.3487 | 8.3101 |
| Diffuse on H, fixed | 8.3637 | 8.2115 |
| Diffuse on H, relaxed | 8.3609 | 8.2078 |

Each hydrogen has half of what remains from ten. The shifts quoted below are computed from unrounded populations, so they can differ in the last digit from differences of the tabulated values.

With the function on oxygen, the two schemes move in opposite directions: the Mulliken population of oxygen falls by 0.0150, while the Löwdin population rises by 0.0583. The Löwdin shift consists of $+0.0597$ at fixed wavefunction and $-0.0015$ from relaxation, within rounding. The first part, slightly larger than the whole shift, arises before the density has changed at all, so it is purely a change of bookkeeping; relaxation only reduces it a little.

With the functions on hydrogen, the Löwdin population of oxygen falls by 0.0441, of which 0.0404 arises at fixed wavefunction. The Mulliken population falls by only 0.0027. In both water calculations, as in the model of part (d), the fixed-wavefunction step raises the Löwdin population of the atoms that receive the new function. These are three observed cases, not a proof that it must happen.

The Mulliken shifts come entirely from relaxation, by the result of part (d). That does not make them a measure of charge transfer, since the new density matrix is still divided by the equal-split convention. After relaxation the diffuse function on oxygen has a Mulliken population of $-0.0011$ and a Löwdin population of 0.1118. The two schemes disagree even on whether the new function holds a noticeable number of electrons.

#### How much charge can have moved?

Let $\Delta\rho$ be the relaxed density minus the STO-3G density. Both densities integrate to ten, so $\int\Delta\rho\,d^3r=0$. The regions of gain and of loss therefore have integrals of equal magnitude,

$$D=\frac12\int|\Delta\rho|\,d^3r .$$

For any fixed region of space $V$, the integral of $\Delta\rho$ over $V$ is greatest when $V$ contains all the gain and none of the loss, and least in the opposite case. Hence

$$-D\le\int_V\Delta\rho\,d^3r\le D .$$

The integral is evaluated on a numerical grid, and $D$ is quoted to three decimals, which stay the same on a coarser and on a finer grid. With the functions on hydrogen, $D=0.037$ electrons. The Löwdin shift of 0.0441 is larger in magnitude, so it cannot be the change in the number of electrons in any fixed region. With the function on oxygen, $D=0.087$, which exceeds the Löwdin shift of 0.0583. There the bound alone decides nothing, and it is the fixed-wavefunction step that identifies the shift as mostly bookkeeping.

#### Comparison with the dipole moment

The dipole moment is an expectation value of the wavefunction and needs no division into atoms. It rises from 0.359 to 0.429 $e\,$angstrom with the function on oxygen, and to 0.386 $e\,$angstrom with the functions on hydrogen.

Suppose the molecule is replaced by point charges, $Q$ on each hydrogen and $-2Q$ on oxygen. With oxygen at the origin, bond length $R$ and bond angle $\theta$, the dipole moment would be

$$\mu_{\rm point}=2QR\cos(\theta/2).$$

At fixed geometry this is proportional to $Q$. The Mulliken value of $Q$ falls in both enlarged bases, because the oxygen population falls, yet the actual dipole moment rises. The Löwdin value rises in the first case and falls in the second. The point-charge formula places all the electrons at the nuclei. It omits the shape of the electron cloud, both the part built from functions on one atom and the overlap density between atoms, so atomic charges alone need not follow even the direction of a change in the dipole moment.

#### What the populations can and cannot tell

There is a limiting case in which the dependence on the basis is complete. If every basis function were centred on oxygen, both schemes would assign all ten electrons to oxygen, whatever the density. A complete set of functions on one centre can represent the orbitals as closely as desired, so improving the wavefunction does not by itself lead to a unique set of atomic populations. Comparisons between molecules are best made with the same scheme and the same balanced basis, and small differences still call for caution.

The water results are restricted Hartree-Fock values. They omit electron correlation, and a minimal basis with one kind of diffuse $s$ function is far from complete. They show how the two divisions respond to the basis, and are not predictions of measured properties. For the three self-consistent wavefunctions (not the two fixed-orbital rows of the table), the numerical check also obtains the water populations by integrating products of the orbitals and basis functions in real space, and these agree with the matrix formulas within the tolerance set for the integration grid.

## Table of computed values

```
Model: overlap s = 0.4, coefficient ratio = 2.0
Model: c_a = 0.7785, c_b = 0.3892
Model: P_aa = 1.2121, P_ab = 0.6061, P_bb = 0.3030
Model: S^1/2 diagonal u = 0.9789, off-diagonal v = 0.2043
Model Mulliken a, b, sum = 1.4545, 0.5455, 2.0000 electrons
Model Lowdin a, b, sum = 1.4166, 0.5834, 2.0000 electrons
Model a-b difference: Mulliken 0.9091, Lowdin 0.8332 electrons
Model factor sqrt(1-s^2) = 0.9165
Ratio c_b/c_a = -0.2: Mulliken a, b = 2.0909, -0.0909 electrons
Ratio c_b/c_a = -0.2: Lowdin a, b = 1.9998, 0.0002 electrons
Model added d: overlap with a = 0.3, with b = 0.6
Model fixed orbital, Mulliken a, b, d = 1.4545, 0.5455, 0.0000 electrons
Model fixed orbital, Lowdin a, b, d = 1.3839, 0.5213, 0.0948 electrons
Model fixed orbital, Lowdin centre b total = 0.6161 electrons
Water: O-H = 0.96 angstrom, angle = 104.5 degrees
Water: diffuse s exponent = 0.05 bohr^-2
STO-3G: functions = 7, energy = -2039.856 eV
STO-3G Mulliken O, each H, sum = 8.3637, 0.8182, 10.0000 electrons
STO-3G Lowdin O, each H, sum = 8.2518, 0.8741, 10.0000 electrons
STO-3G dipole = 0.3586 e angstrom
Diffuse on O: functions = 8, smallest S eigenvalue = 0.2819
Diffuse on O: energy change = -0.3824 eV
Diffuse on O, fixed orbitals: Mulliken O = 8.3637, Lowdin O = 8.3116 electrons
Diffuse on O, relaxed Mulliken O, each H, sum = 8.3487, 0.8256, 10.0000 electrons
Diffuse on O, relaxed Lowdin O, each H, sum = 8.3101, 0.8449, 10.0000 electrons
Diffuse on O: O shift Mulliken = -0.0150, Lowdin = +0.0583 electrons
Diffuse on O: Lowdin O shift, fixed part = +0.0597, relaxation = -0.0015 electrons
Diffuse on O: added functions hold Mulliken -0.0011, Lowdin 0.1118 electrons
Diffuse on O: half integral of |density change| = 0.0871 electrons
Diffuse on O: dipole = 0.4292 e angstrom
Diffuse on H: functions = 9, smallest S eigenvalue = 0.1389
Diffuse on H: energy change = -0.1708 eV
Diffuse on H, fixed orbitals: Mulliken O = 8.3637, Lowdin O = 8.2115 electrons
Diffuse on H, relaxed Mulliken O, each H, sum = 8.3609, 0.8195, 10.0000 electrons
Diffuse on H, relaxed Lowdin O, each H, sum = 8.2078, 0.8961, 10.0000 electrons
Diffuse on H: O shift Mulliken = -0.0027, Lowdin = -0.0441 electrons
Diffuse on H: Lowdin O shift, fixed part = -0.0404, relaxation = -0.0037 electrons
Diffuse on H: added functions hold Mulliken -0.0064, Lowdin 0.1378 electrons
Diffuse on H: half integral of |density change| = 0.0372 electrons
Diffuse on H: dipole = 0.3860 e angstrom
```
